# Sturm counting and bisection for nearly degenerate double-well subbands

## Result

Let $T$ be a real symmetric tridiagonal matrix of order $n$, with diagonal $a_i$ and non-zero off-diagonals $b_i$ between rows $i$ and $i+1$. For a trial energy $E$ compute the pivots

$$q_1=a_1-E,\qquad q_i=a_i-E-\frac{b_{i-1}^2}{q_{i-1}},\quad i=2,\dots,n. \tag{1}$$

The number of negative pivots is $N(E)$, the number of eigenvalues of $T$ strictly below $E$. A pivot that vanishes is replaced by a tiny positive number.

Because $N$ is an integer that counts levels, bisection on it cannot overlook a pair: an interval holding two levels shows a difference of 2, however small their separation. In floating-point arithmetic, levels closer than the rounding resolution may remain unseparated, but they stay counted as a cluster.

## From the quantum well to the matrix

The model has one parabolic band, a mass $m(z)$ in units of the free-electron mass $m_e$, a band edge $V(z)$, and zero in-plane momentum. With $C=\hbar^2/(2m_e)=0.0380998$ eV nm²,

$$-C\frac{d}{dz}\left(\frac1m\frac{d\psi}{dz}\right)+V\psi=E\psi .$$

Both $\psi$ and $\psi'/m$ are continuous. The wavefunction vanishes at hard walls far from the wells.

Use nodes $z_i$ with spacing $h$, and place every interface on a node, so that mass and potential are constant in each grid interval. Integrate from $z_i-h/2$ to $z_i+h/2$. The derivative at each midpoint becomes a difference quotient, and the potential term takes half its weight from each side. Write $t_\pm=C/(m_\pm h^2)$ for the intervals right and left of the node. After division by $h$,

$$t_-(\psi_i-\psi_{i-1})+t_+(\psi_i-\psi_{i+1})+\left(\frac{V_-+V_+}{2}-E\right)\psi_i=0. \tag{2}$$

Hence $a_i=t_-+t_++(V_-+V_+)/2$, and each off-diagonal is $-t$ of the interval joining its two nodes.

An interface does not spoil second-order accuracy. Continue the solution of the right layer one step to the left, to a value $\psi^R_{i-1}$ obeying that layer's uniform equation

$$t_+(2\psi_i-\psi_{i+1}-\psi^R_{i-1})+(V_+-E)\psi_i=0.$$

Half of this equation gives $(V_+-E)\psi_i/2=-t_+\psi_i+t_+(\psi_{i+1}+\psi^R_{i-1})/2$. The right-hand share of (2) is therefore

$$t_+(\psi_i-\psi_{i+1})+\tfrac12(V_+-E)\psi_i=-\tfrac12t_+(\psi_{i+1}-\psi^R_{i-1}).$$

The same step on the left gives $+\frac12t_-(\psi^L_{i+1}-\psi_{i-1})$. Their sum must vanish, so (2) equates centred differences of $\psi$, each divided by its own mass. Centred differences and the uniform layer equations contain even powers of $h$ alone. A simple continuum level thus has grid error $ch^2+O(h^4)$, and $(4E_h-E_{2h})/3$ removes the leading term.

## Why the pivots count levels

Let $L$ be lower bidiagonal with ones on its diagonal and $b_i/q_i$ below it, and let $D=\mathrm{diag}(q_i)$. In $LDL^T$ the off-diagonal element is $(b_i/q_i)q_i=b_i$. The diagonal element is $q_i+(b_{i-1}/q_{i-1})^2q_{i-1}=a_i-E$, by (1). Therefore $T-E=LDL^T$ when no pivot vanishes.

Let $p$ pivots be negative. With $y=L^Tx$,

$$x^T(T-E)x=\sum_i q_i y_i^2 .$$

Since $L$ is invertible, this form is negative for all non-zero $x$ in some subspace of dimension $p$, and non-negative in another of dimension $n-p$. The eigenvectors of $T$ supply two more subspaces: the form is negative on the span of those with eigenvalue below $E$, of dimension $N$, and non-negative on the span of the rest, of dimension $n-N$.

If $p>N$, the $p$-dimensional negative subspace and the $(n-N)$-dimensional non-negative one have total dimension above $n$. They share a non-zero vector, on which the form would be both negative and non-negative. If $N>p$, the other two subspaces give the same contradiction. Hence $p=N(E)$, which is Sylvester's law of inertia for this case.

All levels of $T$ are simple. The first row of $(T-E)x=0$ fixes $x_2$ from $x_1$, and each later row fixes the next component because $b_i\ne0$. Every eigenvector is thus determined by $x_1$ up to scale. Near degeneracy is possible; exact degeneracy is not.

**Zero pivots.** If $|q_i|<\tau$, set $q_i=\tau$. This raises $a_i$ by at most $2\tau$, so no eigenvalue falls and none rises by more than $2\tau$. The count $c$ obeys

$$N(E-2\tau)\le c\le N(E).$$

In exact arithmetic and for $\tau$ small enough it equals the strict count, even if $E$ is itself a level. With rounding, a level at $E$ may fall on either side. For $n=2$, $a_i=0$, $b_1=0.21$ and $E=0.21$, double precision returns 2 instead of 1, because the last pivot comes out as a tiny negative number rather than zero. The rounding section below bounds this effect. For example, take $n=3$, $a_i=0$, $b_i=1$ and $E=0$. The pivots are $\tau,\,-1/\tau,\,\tau$, and the count is 1, as it should be for levels $-\sqrt2,0,\sqrt2$. In double precision $\tau=10^{-280}$ keeps $b^2/\tau$ finite for the matrices used here.

**Nodes.** Start a solution at the left wall and continue it by (2). With $t_i$ the coupling to the right of node $i$,

$$t_i\frac{\psi_{i+1}}{\psi_i}=a_i-E-t_{i-1}\frac{\psi_{i-1}}{\psi_i}.$$

Put $q_i=t_i\psi_{i+1}/\psi_i$. Then $\psi_{i-1}/\psi_i=t_{i-1}/q_{i-1}$, and (1) reappears. A negative pivot is a sign change between neighbouring nodes, so the algorithm counts nodes of the shooting solution without storing its exponentially large amplitude.

## The scheme

The quadratic form of the kinetic part of (2) is a sum of terms $t(\psi_{i+1}-\psi_i)^2$, wall intervals included. It is positive for every non-zero vector, so all levels lie above the lowest nodal potential $V_{\min}$. This gives a safe lower end.

```
COUNT(E):
    c = 0;  q = 1
    for i = 1..n:                # b2[1]=0, b2[i]=b[i-1]^2
        q = (a[i] - E) - b2[i]/q
        if |q| < tau: q = tau
        if q < 0: c = c + 1
    return c

ISOLATE(lo, hi, nlo, nhi):
    if nhi == nlo: return
    if nhi - nlo == 1 or hi - lo <= floor:
        output (lo, hi, nlo, nhi);  return
    mid = (lo + hi)/2;  nmid = COUNT(mid)
    ISOLATE(lo, mid, nlo, nmid)
    ISOLATE(mid, hi, nmid, nhi)

REFINE(lo, hi, k):               # k = 0, 1, 2, ...
    while hi - lo > tol:
        mid = (lo + hi)/2
        if COUNT(mid) <= k: lo = mid
        else: hi = mid
    return lo, hi
```

Start `ISOLATE` with $V_{\min}$, the chosen energy and their counts. An output bracket contains levels $k=n_{lo},\dots,n_{hi}-1$. `REFINE` preserves $N(lo)\le k<N(hi)$, so each index keeps its own level.

**Cost.** One count takes $n$ divisions, $2n$ subtractions and no matrix storage beyond two vectors. Let $W$ be the initial width and $\Delta$ the distance from a level to its nearest neighbour. Since $N$ counts strictly below, an interval includes its lower end and excludes its upper end. If its width is at most $\Delta$, it cannot hold both levels. Isolation therefore takes at most

$$\left\lceil\log_2(W/\Delta)\right\rceil \tag{3}$$

halvings. A midpoint that happens to fall between the levels can end it sooner.

## A GaN double well

Two GaN wells of width $L=4$ nm are separated by a centre barrier of width $B=8$ nm. Outer barriers of width $D_o=10$ nm end at the hard walls. The barriers are AlGaN with roughly 30% Al, grown along a non-polar direction. Rough inputs are a band offset $V_0=0.4$ eV and masses $m_w=0.20$ in the wells and $m_b=0.22$ in the barriers. The chosen energy is the barrier edge.

With $h=0.05$ nm, the 36 nm structure has 720 intervals and 719 interior nodes. The largest coupling is $0.0380998/(0.20\times0.05^2)=76.2$ eV. The count at 0.4 eV is 4. Bisection to brackets of $10^{-14}$ eV gives, in eV,

- lower pair: 0.062616372 and 0.062617209;
- upper pair: 0.238232076 and 0.238291215.

These digits describe the matrix, not a device. The continuum model provides a separate reference. Define $k=\sqrt{m_wE/C}$, $\kappa=\sqrt{m_b(V_0-E)/C}$ and $s=k/m_w$. At the inner edge of the right well set $\psi=1$ and $\psi'/m=g$. Symmetry about the centre gives

$$g_{\rm even}=\frac{\kappa}{m_b}\tanh\frac{\kappa B}{2},\qquad g_{\rm odd}=\frac{\kappa}{m_b}\coth\frac{\kappa B}{2}.$$

Inside the well $\psi=\cos kx+(g/s)\sin kx$. In the outer barrier $\psi$ is a hyperbolic sine of the distance to the wall. Matching at $x=L$ requires

$$g\cos kL-s\sin kL=-\frac{\kappa}{m_b}\coth(\kappa D_o)\left(\cos kL+\frac gs\sin kL\right). \tag{4}$$

Root finding for each parity separately keeps the partners of a pair apart. It gives 0.062598471 and 0.062599306 eV for the lower pair, 0.238226526 and 0.238285623 eV for the upper.

The grid levels are too high by 17.9 µeV in the lower pair and 5.6 µeV in the upper. Doubling the step multiplies these errors by 3.98 to 3.99, close to the expected 4. Extrapolation leaves less than 0.06 µeV. The lower splitting is 0.837 µeV on the grid and 0.835 µeV in the continuum. It is far smaller than the grid error of either level, yet accurate to 0.3%, because the two errors nearly cancel in the difference. The upper splitting is 59.1 µeV in both.

The work can be traced. For the lower pair, (3) gives $\log_2(0.4/8.37\times10^{-7})=18.9$, hence at most 19 halvings, and 19 are used. For the upper pair the bound is 13, but a midpoint separates it after 9. Isolation takes 30 counts: one for the initial total, two for the interval ends and 27 midpoints. Refinement to $10^{-14}$ eV adds 27 halvings for each lower level and 37 for each upper level, or 128. The total is 158 counts, about $1.1\times10^5$ pivots.

## Failure of a sign scan

Since $\det L=1$,

$$\det(T-E)=\prod_i q_i,\qquad \mathrm{sign}\det(T-E)=(-1)^{N(E)}$$

when $E$ is not a level. A determinant scan, or equally a scan of the shooting amplitude at the far wall, sees the parity of $N$ and not $N$ itself.

Sample the far-wall amplitude at 0.5, 1.5, 2.5 meV and so on up to the barrier edge. Both lower levels lie between 62.5 and 63.5 meV; both upper levels lie between 237.5 and 238.5 meV. The sign changes twice within each interval, and the scan reports none of the four levels. A finer scan helps once its step is below the splitting, which is not known beforehand.

## Wide barriers and rounding

The two parities in (4) differ through

$$\coth x-\tanh x=\frac{\cosh^2x-\sinh^2x}{\sinh x\cosh x}=\frac{2}{\sinh2x}\simeq4e^{-2x},\qquad x=\frac{\kappa B}{2}.$$

To first order in this small difference the splitting is proportional to $e^{-\kappa B}$. With all other inputs fixed, the grid gives for the lower pair:

| $B$ (nm) | splitting (eV) | halvings | bound (3) |
|---:|---:|---:|---:|
| 4 | $2.22\times10^{-4}$ | 11 | 11 |
| 8 | $8.37\times10^{-7}$ | 19 | 19 |
| 12 | $3.15\times10^{-9}$ | 25 | 27 |
| 16 | $1.19\times10^{-11}$ | 32 | 35 |

The logarithmic slope between 8 and 12 nm is 1.3955 nm⁻¹; $\kappa$ at the lowest level is 1.3958 nm⁻¹. The bound grows by $\kappa/\ln2\simeq2$ halvings per nanometre. An exponentially small splitting thus costs linearly growing work, until rounding intervenes.

To find that limit, let $u=1.11\times10^{-16}$ be the unit roundoff. The computed pivots obey

$$\hat q_i=\left[(a_i-E)(1+\alpha_i)-\frac{b_{i-1}^2(1+\beta_i)(1+\gamma_i)}{\hat q_{i-1}}\right](1+\sigma_i).$$

The four errors come from the first subtraction, the squaring, the division and the last subtraction. Each is at most $u$ in magnitude if nothing underflows or overflows. Define $\tilde q_i=\hat q_i/[(1+\alpha_i)(1+\sigma_i)]$, which has the sign of $\hat q_i$. Division by the same factors gives

$$\tilde q_i=a_i-E-\frac{\tilde b_{i-1}^2}{\tilde q_{i-1}},\qquad
\tilde b_{i-1}^2=b_{i-1}^2\frac{(1+\beta_i)(1+\gamma_i)}{(1+\alpha_i)(1+\alpha_{i-1})(1+\sigma_{i-1})}.$$

The computed count is the exact count of a matrix with unchanged diagonal and slightly altered couplings. Five factors in $\tilde b^2$ mean a relative change of at most $2.5u$ in $b$, to first order. A row of the perturbation has at most two entries, so its norm, and the shift of any level, is at most $5u\max|b|$. Using $6u$ to cover higher orders gives

$$\delta=6\times1.11\times10^{-16}\times76.2\ {\rm eV}=5.1\times10^{-14}\ {\rm eV}.$$

This bound concerns the stored matrix. Rounding while its entries are formed is a separate error: the last addition in a diagonal element can change that element by up to $1.4\times10^{-14}$ eV. The bound also grows as $h^{-2}$, so refining the grid improves the continuum error and worsens the rounding resolution.

The isolation floor is set to $20\delta\simeq10^{-12}$ eV. At $B=30$ nm, the lower splitting extrapolates to $3.9\times10^{-20}$ eV. For the upper pair, $\kappa=0.967$ nm⁻¹ and $59.1\ \mu{\rm eV}\times e^{-0.967\times22}\simeq3\times10^{-14}$ eV. Both lie below the floor, and the output is two brackets with two levels each. The total remains 4. Such a cluster should be reported with its multiplicity; the difference of its refined midpoints is not a splitting.

An implementation may also clamp a midpoint count to the range $[n_{lo},n_{hi}]$. Each computed count lies between $N(E-\delta)$ and $N(E+\delta)$, and clamping preserves this property because $N$ does not decrease with energy.

## When the count itself is fragile

The matrix count equals the continuum count if no level crosses the chosen energy through grid error. Here the highest counted level is 162 meV below the edge. The next level of the box, at 0.4105 eV, is 10 meV above it. That state owes its discrete energy to the hard walls and is not a well subband.

A changed offset is less harmless. At $E=V_0$ the barrier solutions become straight lines. Matching them to the well shows that the odd partner of the third pair appears when

$$kL=2\pi+\arctan\frac{m_w}{m_bkD_o}+\arctan\frac{2m_w}{m_bkB}.$$

The even partner lacks the last term. With the other inputs fixed, $kL=5.02$ at an offset of 0.3 eV and 5.80 at 0.4 eV. Both are below $2\pi$, and both counts are 4. At 0.5 eV, $kL=6.480$, while the odd threshold is $6.283+0.056+0.139=6.479$ after rounding. The grid count is 6, but the sixth level is barely below the edge. Such a count should be repeated with a finer grid and thicker outer barriers before it is used.

## What a real structure does to the pair

A GaN electron mass near 0.2 and a gap near 3.4 eV are typical; the offset is less certain. Mirror symmetry is the assumption most easily broken. In the basis of left and right states, a field $F$ gives diagonal energies $\pm eFd/2$ and off-diagonal element $-\Delta/2$, so the gap is

$$\sqrt{\Delta^2+(eFd)^2}.$$

Here $d$, twice the position matrix element between the two lowest states, is 12.0 nm. A field of only 0.70 V/cm makes $eFd$ equal to the splitting. Diagonalizing the tilted well at 1 kV/cm gives a gap of 1.20 meV. Polar nitride growth can produce fields of order 1 MV/cm; $eFd$ would then be about 1.2 eV, beyond the offset, and the symmetric model would be meaningless. Even in non-polar growth, widening one well by 0.3 nm, roughly an atomic layer, opens a gap of 6.3 meV, some 7500 times the ideal splitting.

Other corrections move the levels while preserving symmetry:

- For non-parabolicity, let the well mass be $m_w(1+E/3.4\ {\rm eV})$ and the barrier mass $m_b[1+(E-V_0)/4.0\ {\rm eV}]$, iterated to self-consistency. The lowest level shifts by +0.7 meV and the third by −6.5 meV. The heavier well lowers a level and the lighter barrier raises it, so the sign depends on the balance.
- Raising both masses by 10%, a rough allowance for anisotropy and uncertainty, shifts these levels by −4.2 and −14.5 meV.
- For a total sheet density of $10^{12}$ cm⁻², half in each well, and relative permittivity 9.5, the potential drop across a well is at most $e(n_s/2)L/(\epsilon_0\epsilon_r)=38$ mV if the neutralizing charge lies outside the wells and is mirror-symmetric about the centre. By Gauss's law the field inside a well then never exceeds $e(n_s/2)/(\epsilon_0\epsilon_r)$. The drop scales with density. At $10^{13}$ cm⁻², typical of polar transistor channels, this estimate approaches the offset and a self-consistent potential is needed.

A rough mobility of 1000 cm²/Vs gives a broadening $\hbar/\tau=\hbar e/(\mu m_wm_e)=5.8$ meV. The 0.835 µeV splitting is therefore not resolvable as two lines under these conditions, however precisely the matrix is solved.

The count still matters for filling. At 300 K, $k_BT=25.85$ meV. With the well mass used for in-plane motion, each subband has density of states $g_2=m_w/(2\pi C)$, and

$$n_s=g_2k_BT\sum_j\ln\left[1+e^{(E_F-E_j)/k_BT}\right].$$

For $10^{12}$ cm⁻² this places $E_F$ 34.8 meV below the lowest level, with 0.13% of the carriers in the upper pair. If one partner of the lower pair were missed and the upper pair neglected, $n_s/(g_2k_BT)=0.463$ would have to fit in one subband. Then $E_F-E_0=k_BT\ln(e^{0.463}-1)=-13.7$ meV, an error of 21 meV in the Fermi level from a pair split by less than one microelectronvolt.
